**Stationary layer and axis error in a closed cylindrical electrophoresis cell**

In a closed tube of radius $R$ with a thin wall double layer, the liquid moves at $u(r)=u_{eo}(2r^2/R^2-1)$, where $u_{eo}=-\varepsilon\zeta_wE/\eta$. Here $\varepsilon$ is the permittivity, $\zeta_w$ the wall zeta potential, $E$ the axial field and $\eta$ the viscosity. The liquid is at rest at $r=R/\sqrt2$, and a mobility read on the axis is wrong by $-u_{eo}/E$. The program solves the nonlinear Poisson–Boltzmann equation and the force balance with no slip and no net flow, extrapolates to a thin double layer, and asserts agreement with the velocity profile, the pressure gradient and the stationary radius. It also asserts the velocity slope at the stationary layer, the slowest axisymmetric start-up rate, the axis heating, the effect of an uneven wall and the focus shift by refraction, each against a separate calculation. For the example, the output places the stationary layer 0.293 mm below the wall of a tube of 1 mm radius. The axis reading is $-7.68\times10^{-4}$ cm²/(V s) instead of $-3.00\times10^{-4}$ cm²/(V s), an error of 156 % of the true mobility.

## Program and output

```python
"""
Result under test: in a closed cylindrical electrophoresis cell of radius R the
liquid outside a thin wall double layer moves at u(r) = u_eo*(2*r^2/R^2 - 1),
with u_eo = -eps*zeta_w*E/eta. It is at rest at r = R/sqrt(2), and a particle
mobility read on the axis is wrong by -u_eo/E.
Symbols: E axial field, zeta_w wall zeta potential, eps permittivity,
eta viscosity, s = r/R, y = e*potential/(kB*T), K = R/(Debye length).
Scaled velocity U = u / (eps*kB*T*E/(e*eta)). Positive means along E.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigvalsh
from scipy.special import jn_zeros


def radial_operator(face):
    """Finite-volume radial Laplacian on 0 < s < 1 with a fixed wall value."""
    centre = 0.5 * (face[1:] + face[:-1])
    volume = 0.5 * np.diff(face**2)
    link = face[1:-1] / np.diff(centre)
    wall_link = 1.0 / (1.0 - centre[-1])
    diagonal = np.zeros(len(centre))
    diagonal[:-1] -= link
    diagonal[1:] -= link
    diagonal[-1] -= wall_link
    return centre, volume, link, wall_link, diagonal


def solve_tridiagonal(link, diagonal, rhs):
    bands = np.zeros((3, len(diagonal)))
    bands[0, 1:] = link
    bands[1] = diagonal
    bands[2, :-1] = link
    return solve_banded((1, 1), bands, rhs)


def closed_cell_flow(K, y_wall, cells=1500):
    """Flow from electric body force, no slip at the wall and no net flow."""
    t = np.linspace(0.0, 1.0, cells + 1)
    face = 1.0 - np.sinh(7.0 * (1.0 - t)) / np.sinh(7.0)
    s, volume, link, wall_link, diagonal = radial_operator(face)
    y = y_wall * np.exp(-K * (1.0 - s))
    for _ in range(40):
        residual = diagonal * y - K**2 * volume * np.sinh(y)
        residual[:-1] += link * y[1:]
        residual[1:] += link * y[:-1]
        residual[-1] += wall_link * y_wall
        step = solve_tridiagonal(
            link, diagonal - K**2 * volume * np.cosh(y), residual)
        y = y - step
        if np.max(np.abs(step)) < 1e-9:
            break
    assert np.max(np.abs(step)) < 1e-9
    electric = solve_tridiagonal(link, diagonal, K**2 * volume * np.sinh(y))
    pressure = solve_tridiagonal(link, diagonal, volume)
    gradient = -np.sum(electric * volume) / np.sum(pressure * volume)
    return s, electric + gradient * pressure, gradient


# Chosen inputs, rough typical values for a diluted silica slurry (SI units)
R = 1.0e-3
E = 1.0e3
T = 298.15
zeta_w = -0.060
mu_p = -3.0e-8
salt = 1.0                 # mol/m^3, equal to mmol/L
eps_r = 78.4
eta = 0.89e-3
density = 997.0
conductivity = 0.015
heat_conductivity = 0.60
heat_capacity = 4180.0
viscosity_slope = 0.02     # fractional fall of viscosity per kelvin
n_water = 1.33
focus_error = 10e-6
wall_variation = 0.10
reading_time = 30.0

# Derived results
eps = eps_r * const.epsilon_0
u_eo = -eps * zeta_w * E / eta
mu_eo = u_eo / E
s_stationary = 1.0 / np.sqrt(2.0)
depth = R * (1.0 - s_stationary)
pressure_gradient = 8.0 * eta * u_eo / R**2


def apparent_mobility(s):
    return mu_p + mu_eo * (2.0 * s**2 - 1.0)


axis_error = apparent_mobility(0.0) - mu_p
debye = np.sqrt(eps * const.k * T / (2 * const.N_A * salt * const.e**2))
y_wall = const.e * zeta_w / (const.k * T)

# Test: full double-layer calculation, extrapolated to a thin layer
flows = {K: closed_cell_flow(K, y_wall) for K in (200.0, 400.0)}
sample = np.array([0.0, 0.3, 0.5, 0.8, 0.9])
profile, root = {}, {}
for K, (s, U, gradient) in flows.items():
    profile[K] = np.interp(sample**2, s**2, U)
    core = s < 0.9
    root[K] = np.sqrt(np.interp(0.0, U[core], s[core]**2))
velocity_unit = eps * const.k * T * E / (const.e * eta)
thin_profile = (2 * profile[400.0] - profile[200.0]) * velocity_unit
formula_profile = u_eo * (2 * sample**2 - 1)
assert np.max(np.abs(thin_profile - formula_profile)) < 1e-3 * abs(u_eo)
thin_root = 2 * root[400.0] - root[200.0]
assert abs(thin_root - s_stationary) < 1e-4
thin_gradient = 2 * flows[400.0][2] - flows[200.0][2]
thin_gradient *= eta * velocity_unit / R**2
assert abs(thin_gradient / pressure_gradient - 1) < 1e-3

# Test: the stationary layer shifts in proportion to the Debye length
shift = {K: K * (s_stationary - root[K]) for K in root}
assert abs(shift[200.0] / shift[400.0] - 1) < 0.05
assert 0.0 < shift[400.0] < 1.0
layer_shift = shift[400.0] * debye

# Test: slope at the stationary layer; 1 % allows for the finite layer at K=400
s, U, _ = flows[400.0]
numerical_slope = np.interp(root[400.0], s, np.gradient(U, s)) * velocity_unit
assert abs(numerical_slope / (2 * np.sqrt(2) * u_eo) - 1) < 0.01
focus_mobility_error = 2 * np.sqrt(2) * mu_eo * focus_error / R

# Test: slowest axisymmetric start-up at zero net flow against the zero of J2
s, volume, link, wall_link, diagonal = radial_operator(np.linspace(0, 1, 301))
matrix = -(np.diag(diagonal) + np.diag(link, 1) + np.diag(link, -1))
root_volume = np.sqrt(volume)
matrix = matrix / np.outer(root_volume, root_volume)
mean_mode = root_volume / np.linalg.norm(root_volume)
projector = np.eye(len(s)) - np.outer(mean_mode, mean_mode)
rates = eigvalsh(projector @ matrix @ projector)
k_start = jn_zeros(2, 1)[0]
assert abs(rates[1] / k_start**2 - 1) < 2e-3
start_time = R**2 * density / (eta * k_start**2)

# Test: axis heating against a numerical heat balance
scaled_temperature = solve_tridiagonal(link, diagonal, -volume)
axis_heating = conductivity * E**2 * R**2 / (4 * heat_conductivity)
numerical_heating = (scaled_temperature[0] * conductivity * E**2 * R**2
                     / heat_conductivity)
assert abs(numerical_heating / axis_heating - 1) < 1e-3
warming = conductivity * E**2 / (density * heat_capacity) * reading_time
warming_effect = viscosity_slope * warming

# Test: uneven wall slip cos(theta) carried inward by the boundary integral
for s_test, angle in ((s_stationary, 0.0), (0.4, 1.1)):
    def kernel(phi):
        bottom = 1 - 2 * s_test * np.cos(angle - phi) + s_test**2
        return (1 - s_test**2) * np.cos(phi) / bottom / (2 * np.pi)
    inward = quad(kernel, -np.pi, np.pi)[0]
    assert abs(inward - s_test * np.cos(angle)) < 1e-7
uneven_error = wall_variation * mu_eo * s_stationary

# Test: focus travel behind a flat window from Snell's law, near-axis ray
angle_air = 0.01
angle_water = np.arcsin(np.sin(angle_air) / n_water)
travel_ratio = np.tan(angle_air) / np.tan(angle_water)
assert abs(travel_ratio / n_water - 1) < 1e-4
s_refraction = 1.0 - n_water * depth / R
refraction_error = apparent_mobility(s_refraction) - mu_p

MOB = 1e8                  # m^2/(V s) to 1e-4 cm^2/(V s)
UNIT = "1e-4 cm^2/(V s)"
print(f"cell radius R: {R*1e3:.2f} mm")
print(f"field E: {E/100:.1f} V/cm")
print(f"temperature: {T:.2f} K")
print(f"salt concentration: {salt:.1f} mmol/L")
print(f"wall zeta potential: {zeta_w*1e3:.1f} mV")
print(f"relative permittivity: {eps_r:.1f}")
print(f"viscosity: {eta*1e3:.2f} mPa s")
print(f"density: {density:.0f} kg/m^3")
print(f"true particle mobility: {mu_p*MOB:.2f} {UNIT}")
print(f"electro-osmotic wall velocity u_eo: {u_eo*1e6:.1f} um/s")
print(f"electro-osmotic mobility mu_eo: {mu_eo*MOB:.2f} {UNIT}")
print(f"pressure gradient: {pressure_gradient:.3f} Pa/m")
print(f"stationary radius / R: {s_stationary:.4f}")
print(f"same, from double-layer calculation: {thin_root:.4f}")
print(f"stationary radius: {s_stationary*R*1e3:.3f} mm")
print(f"stationary depth below wall: {depth*1e3:.3f} mm")
for s_show in (0.0, 0.25, 0.5, s_stationary, 0.9, 1.0):
    print(f"apparent mobility at r/R = {s_show:.3f}: "
          f"{apparent_mobility(s_show)*MOB:.2f} {UNIT}")
print(f"axis velocity of liquid: {-u_eo*1e6:.1f} um/s")
print(f"axis mobility error: {axis_error*MOB:.2f} {UNIT}")
print(f"axis error / true mobility: {100*axis_error/mu_p:.0f} %")
print(f"focus error assumed: {focus_error*1e6:.0f} um")
print(f"mobility error from it: {focus_mobility_error*MOB:.3f} {UNIT}")
print(f"its size / true mobility: {100*abs(focus_mobility_error/mu_p):.1f} %")
print(f"refractive index of water: {n_water:.2f}")
print(f"r/R reached if refraction is ignored: {s_refraction:.3f}")
print(f"mobility error from refraction: {refraction_error*MOB:.2f} {UNIT}")
print(f"its size / true mobility: {100*abs(refraction_error/mu_p):.0f} %")
print(f"wall potential variation a: {100*wall_variation:.0f} %")
print(f"largest mobility error if it varies as cos(theta): {uneven_error*MOB:.2f} {UNIT}")
print(f"its size / true mobility: {100*abs(uneven_error/mu_p):.0f} %")
print(f"Debye length: {debye*1e9:.2f} nm")
print(f"inward shift of stationary layer: {layer_shift*1e9:.1f} nm")
print(f"first zero k of J2: {k_start:.4f}")
print(f"start-up time: {start_time*1e3:.1f} ms")
print(f"electrical conductivity: {conductivity:.3f} S/m")
print(f"thermal conductivity: {heat_conductivity:.2f} W/(m K)")
print(f"heat capacity: {heat_capacity:.0f} J/(kg K)")
print(f"axis warmer than wall by: {axis_heating*1e3:.2f} mK")
print(f"reading time: {reading_time:.0f} s")
print(f"warming in that time without heat loss: {warming:.3f} K")
print(f"viscosity fall per kelvin: {100*viscosity_slope:.0f} %")
print(f"viscosity fall during reading: {100*warming_effect:.2f} %")
print("no test failed")
```

Running it gives:

```
cell radius R: 1.00 mm
field E: 10.0 V/cm
temperature: 298.15 K
salt concentration: 1.0 mmol/L
wall zeta potential: -60.0 mV
relative permittivity: 78.4
viscosity: 0.89 mPa s
density: 997 kg/m^3
true particle mobility: -3.00 1e-4 cm^2/(V s)
electro-osmotic wall velocity u_eo: 46.8 um/s
electro-osmotic mobility mu_eo: 4.68 1e-4 cm^2/(V s)
pressure gradient: 0.333 Pa/m
stationary radius / R: 0.7071
same, from double-layer calculation: 0.7071
stationary radius: 0.707 mm
stationary depth below wall: 0.293 mm
apparent mobility at r/R = 0.000: -7.68 1e-4 cm^2/(V s)
apparent mobility at r/R = 0.250: -7.09 1e-4 cm^2/(V s)
apparent mobility at r/R = 0.500: -5.34 1e-4 cm^2/(V s)
apparent mobility at r/R = 0.707: -3.00 1e-4 cm^2/(V s)
apparent mobility at r/R = 0.900: -0.10 1e-4 cm^2/(V s)
apparent mobility at r/R = 1.000: 1.68 1e-4 cm^2/(V s)
axis velocity of liquid: -46.8 um/s
axis mobility error: -4.68 1e-4 cm^2/(V s)
axis error / true mobility: 156 %
focus error assumed: 10 um
mobility error from it: 0.132 1e-4 cm^2/(V s)
its size / true mobility: 4.4 %
refractive index of water: 1.33
r/R reached if refraction is ignored: 0.610
mobility error from refraction: -1.19 1e-4 cm^2/(V s)
its size / true mobility: 40 %
wall potential variation a: 10 %
largest mobility error if it varies as cos(theta): 0.33 1e-4 cm^2/(V s)
its size / true mobility: 11 %
Debye length: 9.61 nm
inward shift of stationary layer: 6.4 nm
first zero k of J2: 5.1356
start-up time: 42.5 ms
electrical conductivity: 0.015 S/m
thermal conductivity: 0.60 W/(m K)
heat capacity: 4180 J/(kg K)
axis warmer than wall by: 6.25 mK
reading time: 30 s
warming in that time without heat loss: 0.108 K
viscosity fall per kelvin: 2 %
viscosity fall during reading: 0.22 %
no test failed
```
